# Scaling of a coherent layer's rocking curve

**Student:** Surely a shorter X-ray wavelength pulls the layer peak clear of the substrate peak by more fringes?

**Lecturer:** Let's test that. Premises: rigid cubic (001) substrate, untilted coherent cubic layer with a free surface, linear elasticity, symmetric (004) reflection, kinematic scattering without refraction. Define $f=(a_L-a_S)/a_S>0$, with $a_L$ the relaxed layer parameter, $\kappa=C_{12}/C_{11}$ and $d=a_S/4$.

Six inputs ($a_S,a_L,\lambda,t,C_{11},C_{12}$) carry two independent dimensions, length and pressure. Four groups remain: $f,\ \kappa,\ \lambda/d,\ t/d$.

**Student:** Then why isn't the vertical mismatch just $f$?

**Lecturer:** Relative to the relaxed layer, $\varepsilon_\parallel=a_S/a_L-1$. Zero normal stress gives $\varepsilon_\perp=-2\kappa\varepsilon_\parallel$, so

$$m=\frac{a_\perp-a_S}{a_S}=(1+2\kappa)f.$$

For small $\kappa$, the correction to $f$ is $2\kappa f$. Cubic stability demands $-1/2<\kappa<1$; near the upper edge $m=3f-2(1-\kappa)f$. The two parts of $m$ are equal at $\kappa=1/2$.

**Student:** And the splitting is $-m\tan\theta_B$?

**Lecturer:** To first order. Bragg's law gives $\sin\theta_L=\sin\theta_B/(1+m)$, with $\sin\theta_B=\lambda/2d$. Expanding,

$$\Delta\theta=\theta_L-\theta_B=-m\tan\theta_B\left[1-m\left(1+\tfrac12\tan^2\theta_B\right)+\dots\right].$$

The two terms match in size at $m=1/(1+\frac12\tan^2\theta_B)$. For $m\gg1$, Bragg geometry alone gives $-\theta_B+\sin\theta_B/m$. At small $\theta_B$, the linear term is $-m\theta_B(1+\theta_B^2/3)$.

**Student:** The tangent diverges at 90°. The splitting can't.

**Lecturer:** Right. Put $\varphi=\pi/2-\theta_B$. For small $\varphi$ and $m$, $\Delta\theta\approx\varphi-\sqrt{\varphi^2+2m}$. This tends to $-m/\varphi+m^2/2\varphi^3$ for $m\ll\varphi^2$, and to $-\sqrt{2m}+\varphi$ for $m\gg\varphi^2$. The leading terms cross at $\varphi=\sqrt{m/2}$.

**Student:** Now the fringes.

**Lecturer:** Take $N$ planes of spacing $d_L=d(1+m)$, so $t=Nd_L$. Zeros next to the layer peak lie at $\sin\theta_L\pm\lambda/2t$. With $u=\lambda/(2t\cos\theta_B)$, the upper one is displaced by

$$\delta\theta\approx u\left(1-m\tan^2\theta_B+\tfrac12u\tan\theta_B\right).$$

Thick layers give $u\propto1/t$. Below $t=\lambda/[2(1-\sin\theta_L)]$ that zero is absent.

Now divide the peak separation in $\sin\theta$ by $\lambda/2t$:

$$\Pi=\frac{mt}{d_L}=Nm.$$

The wavelength has cancelled. The crossover $\Pi=1$ lies at $t^*=d_L/m$.

**Student:** What changes there?

**Lecturer:** At the substrate's Bragg angle, successive layer planes slip by phase $2\pi m$. For $\pi m\ll1$, the layer's intensity relative to its peak is $[\sin(\pi\Pi)/\pi\Pi]^2$: $1-\pi^2\Pi^2/3$ for thin layers, at most $1/(\pi\Pi)^2$ for thick ones. Its first zero is at $\Pi=1$.

**Student:** Numbers, please.

**Lecturer:** Model Si$_{1-x}$Ge$_x$ on Si: $x=$ 0.2, $t=$ 50 nm, $\lambda=$ 0.15 nm. I assume $f=$ 0.008, $a_S=$ 0.54 nm, and silicon's moduli for the layer: $C_{11}=$ 165.64 and $C_{12}=$ 63.94 GPa (compiled values, Oses 2018). $N$ is treated as continuous.

| Model quantity | Value |
|---|---|
| $\kappa$ | 0.386 |
| $m$ | 0.0142 |
| $\theta_B$ | 0.589 rad |
| $-m\tan\theta_B$ | −0.00947 rad |
| $\Delta\theta$ from Bragg's law | −0.00931 rad |
| $u$ | 0.00180 rad |
| $t^*$ | 9.66 nm |
| $\Pi$ | 5.18 |

This layer is beyond the thickness crossover, with $\kappa<1/2$ and $\varphi>\sqrt{m/2}$.

**Student:** So a shorter wavelength gains me no fringes.

**Lecturer:** None: $\Pi$ grows through thickness or mismatch.